# Optical Lattice Frequencies of a Cubic Crystal with Lorentz Local Fields: test program

```python
"""
Result under test: for a cubic crystal of rigid ions with Lorentz local fields,
    wL^2 + 2 wT^2 = 3 w0^2      (long waves, no retardation),
and, with an electronic background permittivity eps_inf,
    eps_inf wL^2 + 2 wT^2 = (eps_inf + 2) w0^2.
wL, wT : longitudinal and transverse optical frequencies
w0     : optical frequency from short-range forces alone
Omega  : ionic plasma frequency, Omega^2 = n q^2 / (eps0 mu)
n, q, mu : cells per volume, ion charge, reduced mass
Frequencies are wavenumbers in 1/cm; lattice sums use the cubic edge a = 1.
The formulas are compared with the diagonalized dynamical matrix of a
zincblende lattice of point ions, whose Coulomb part is an Ewald sum.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

INDEX = np.array(list(product(range(-5, 6), repeat=3)))
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
BOND = np.array([0.25, 0.25, 0.25])
ORIGIN = np.zeros(3)
I3 = np.eye(3)


def dipole_tensor(k, cell, offset, eta=3.0):
    """Ewald sum of exp(ik.x) grad grad (1/|x|), x = lattice + offset, x != 0.
    At k = 0 the uniform term is left out (valid for neutral sums)."""
    volume = abs(np.linalg.det(cell))
    x = INDEX @ cell + offset
    r = np.linalg.norm(x, axis=1)
    x, r = x[r > 1e-9], r[r > 1e-9]
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r) ** 2)
    iso = erfc(eta * r) / r**3 + gauss / r**2
    aniso = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
    phase = np.exp(1j * x @ k)
    total = (x * (aniso * phase)[:, None]).T @ x - I3 * np.sum(iso * phase)
    G = INDEX @ (2 * np.pi * np.linalg.inv(cell).T)
    q = G - k
    q2 = np.sum(q**2, axis=1)
    G, q, q2 = G[q2 > 1e-20], q[q2 > 1e-20], q2[q2 > 1e-20]
    weight = np.exp(-q2 / (4 * eta**2)) / q2 * np.exp(1j * G @ offset)
    total = total - 4 * np.pi / volume * (q * weight[:, None]).T @ q
    if np.linalg.norm(offset) < 1e-9:
        total = total + 4 * eta**3 / (3 * np.sqrt(np.pi)) * I3
    return total


# ---- Ewald sum against a direct sum over planes of a simple cubic lattice ----
def direct_longitudinal_sum(kz):
    """Sum of exp(ikz) (3z^2-r^2)/r^5, plane by plane, with a Gaussian
    convergence factor of range s extrapolated to infinite s."""
    line = np.arange(-550, 551, dtype=float)
    rho2 = line[:, None] ** 2 + line[None, :] ** 2
    ranges = np.array([20.0, 30.0, 45.0, 70.0, 100.0])
    sums = np.zeros(len(ranges))
    for m in (0, 1, 2):
        r2 = rho2 + m * m
        if m == 0:
            r2[550, 550] = 1.0
        term = (2 * m * m - rho2) / r2**2.5
        factor = 1.0 if m == 0 else 2 * np.cos(kz * m)
        for i, s in enumerate(ranges):
            sums[i] += factor * np.sum(term * np.exp(-rho2 / s**2))
    result = 0.0
    inv = 1 / ranges
    for i in range(len(inv)):
        others = np.delete(inv, i)
        result += sums[i] * np.prod(-others / (inv[i] - others))
    return result


k_test = 0.5
direct = direct_longitudinal_sum(k_test)
ewald = dipole_tensor(np.array([0, 0, k_test]), I3, ORIGIN)[2, 2].real
assert abs(direct - ewald) < 1e-4
k_any = 2 * np.pi * np.array([0.31, 0.17, 0.44])
assert np.allclose(dipole_tensor(k_any, FCC, BOND, 2.5),
                   dipole_tensor(k_any, FCC, BOND, 3.5), atol=1e-8)

# ---- dipoles inside a sphere around a cubic site give no field there ----
grid = np.array(list(product(range(-16, 17), repeat=3)))
for offset in (ORIGIN, BOND):
    x = grid @ FCC + offset
    r = np.linalg.norm(x, axis=1)
    x, r = x[(r > 1e-9) & (r < 7.0)], r[(r > 1e-9) & (r < 7.0)]
    sphere = 3 * (x / r[:, None] ** 5).T @ x - I3 * np.sum(r**-3.0)
    assert np.max(np.abs(sphere)) < 1e-8

# ---- share of the dipole coupling taken by the longitudinal wave ----
tiny = 2e-4 * np.pi


def coupling_shares(cell, axis):
    """Eigenvalues of -(volume/4 pi) T at long waves; cubic: -1/3, -1/3, 2/3."""
    tensor = dipole_tensor(tiny * I3[axis], cell, ORIGIN)
    return -np.diag(tensor).real * abs(np.linalg.det(cell)) / (4 * np.pi)


share_cubic = coupling_shares(I3, 2)
share_tetra = coupling_shares(np.diag([1.0, 1.0, 1.2]), 2)
assert np.allclose(share_cubic, [-1 / 3, -1 / 3, 2 / 3], atol=1e-5)
assert abs(share_tetra.sum()) < 1e-8
assert abs(share_tetra[2] - 2 / 3) > 0.02

# ---- example: round parameters in the rough regime of InP ----
a_nm, charge, w0 = 0.59, 0.8, 320.0
mass = np.array([114.8, 31.0])
mu = mass.prod() / mass.sum()
to_cm = 1 / (2 * np.pi * sc.c * 100)
a = a_nm * 1e-9
density = 4 / a**3
Omega2 = (density * (charge * sc.e) ** 2
          / (sc.epsilon_0 * mu * sc.atomic_mass) * to_cm**2)
coulomb_unit = (sc.e**2 / (4 * np.pi * sc.epsilon_0 * a**3)
                / (mu * sc.atomic_mass) * to_cm**2)


def squared_modes(k, z, w_short, eps_inf=1.0):
    """Six squared frequencies of the zincblende crystal of ions +z, -z."""
    T = np.zeros((6, 6), complex)
    T[:3, :3] = T[3:, 3:] = dipole_tensor(k, FCC, ORIGIN)
    T[:3, 3:] = dipole_tensor(k, FCC, BOND)
    T[3:, :3] = T[:3, 3:].conj().T
    response = T
    if eps_inf > 1:
        # polarizabilities shared unequally between the two ions
        alpha = 3 * 0.25 / (4 * np.pi) * (eps_inf - 1) / (eps_inf + 2)
        inverse = np.diag(1 / (alpha * np.repeat([0.3, 0.7], 3)))
        response = T + T @ np.linalg.solve(inverse - T, T)
    Q = np.diag(np.repeat([z, -z], 3))
    static = (dipole_tensor(ORIGIN, FCC, ORIGIN)
              - dipole_tensor(ORIGIN, FCC, BOND))
    assert np.max(np.abs(static)) < 1e-8     # no field gradient at the sites
    bonds = BOND * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    hop = np.mean(np.exp(1j * bonds @ k))
    spring = np.kron(np.array([[1, -hop], [-np.conj(hop), 1]]), I3)
    force = w_short**2 * spring - coulomb_unit * Q @ response @ Q
    root = np.sqrt(np.repeat(mass / mu, 3))
    matrix = force / np.outer(root, root)
    return np.linalg.eigvalsh((matrix + matrix.conj().T) / 2)


wT2, wL2 = w0**2 - Omega2 / 3, w0**2 + 2 * Omega2 / 3
wT, wL = np.sqrt(wT2), np.sqrt(wL2)
eps_inf = 10.0
pT2 = w0**2 - Omega2 * (eps_inf + 2) / 9
pL2 = w0**2 + 2 * Omega2 * (eps_inf + 2) / (9 * eps_inf)
for direction in ([0, 0, 1], [1, 1, 0], [1, 1, 1], [3, 1, 2]):
    k = tiny * np.array(direction, float) / np.linalg.norm(direction)
    assert np.allclose(squared_modes(k, 0.0, w0)[3:], w0**2, rtol=1e-5)
    rigid = squared_modes(k, charge, w0)
    assert np.allclose(rigid[3:], [wT2, wT2, wL2], rtol=1e-4)
    assert np.max(np.abs(rigid[:3])) < 1e-4 * w0**2
    assert abs(rigid[3:].sum() / (3 * w0**2) - 1) < 1e-5
    polar = squared_modes(k, charge, w0, eps_inf)
    assert np.allclose(polar[3:], [pT2, pT2, pL2], rtol=1e-4)
    rule = eps_inf * polar[5] + polar[3] + polar[4]
    assert abs(rule / ((eps_inf + 2) * w0**2) - 1) < 1e-4
lattice_T, lattice_L = np.sqrt(rigid[3]), np.sqrt(rigid[5])
lattice_sum = rigid[3:].sum()

# ---- at finite k all six branches share the sum ----
finite = squared_modes(k_any, charge, w0)
assert abs(finite.sum() / (3 * w0**2) - 1) < 1e-9
assert finite[3:].sum() < 0.99 * 3 * w0**2

# ---- static permittivity; where the long transverse optical wave goes soft ----
y = Omega2 / (3 * w0**2)
eps_static = (1 + 2 * y) / (1 - y)           # Clausius-Mossotti, static ions
assert abs(eps_static / (rigid[5] / rigid[3]) - 1) < 1e-4
k_z = tiny * I3[2]
assert squared_modes(k_z, charge, np.sqrt(0.32 * Omega2))[0] < -0.01 * Omega2
assert squared_modes(k_z, charge, np.sqrt(0.35 * Omega2))[0] > -1e-4 * Omega2

# ---- neglected 1: electronic polarizability, refitted to the same lines ----
w0_refit = np.sqrt((eps_inf * wL2 + 2 * wT2) / (eps_inf + 2))
z_refit = charge * 3 * np.sqrt(eps_inf) / (eps_inf + 2)
refit = squared_modes(k_z, z_refit, w0_refit, eps_inf)
assert np.allclose(refit[3:], [wT2, wT2, wL2], rtol=1e-4)

# ---- neglected 2: retardation, from Maxwell and oscillator equations ----
ck = 10 * wT
system = np.array([[0, -1j * ck, 0, -1],
                   [-1j * ck, 0, 0, 0],
                   [0, 0, 0, 1],
                   [Omega2, 0, Omega2 / 3 - w0**2, 0]])   # fields E, B, P, dP/dt
w_retarded = np.min(np.abs(np.linalg.eigvals(system).imag))
estimate = wT2 * Omega2 / ck**2
assert abs((wT2 - w_retarded**2) / estimate - 1) < 0.03

# ---- neglected 3: free carriers, longitudinal zero of the permittivity ----
carrier_mass = 0.08


def carrier_effect(per_cm3):
    plasma2 = (per_cm3 * 1e6 * sc.e**2 * to_cm**2
               / (sc.epsilon_0 * eps_inf * carrier_mass * sc.m_e))

    def permittivity(w):
        return eps_inf * ((wL2 - w**2) / (wT2 - w**2) - plasma2 / w**2)
    upper = brentq(permittivity, wL, np.sqrt(wL2 + plasma2))
    return np.sqrt(plasma2), upper - wL


plasma_low, shift_low = carrier_effect(1e16)
plasma_high, shift_high = carrier_effect(1e18)

# ---- neglected 4: thermal expansion over 300 K, quasi-harmonic ----
expansion, gruneisen, span = 5e-6, 1.0, 300.0
shift_thermal = wT * (1 - np.exp(-gruneisen * 3 * expansion * span))

meV = sc.h * sc.c * 100 / sc.e * 1e3
print("LATTICE SUMS (dimensionless, edge = 1)")
print(f"simple cubic, k = {k_test}: direct sum {direct:.5f}, Ewald {ewald:.5f}")
print("coupling shares, cubic, k along z (x, y, z):", np.round(share_cubic, 4))
print("coupling shares, c/a = 1.2, k along c      :", np.round(share_tetra, 4))
print("INPUTS (round, rough regime of InP)")
print(f"cubic edge a = {a_nm} nm; ion charge = {charge} e")
print(f"masses = {mass[0]}, {mass[1]} u; reduced mass = {mu:.3f} u")
print(f"uncoupled w0 = {w0:.1f} 1/cm = {w0*meV:.2f} meV")
print("RIGID IONS")
print(f"cell density n = {density*1e-27:.3f} per nm^3")
print(f"Omega = {np.sqrt(Omega2):.2f} 1/cm; Omega^2 = {Omega2:.0f} 1/cm^2")
print(f"wT formula = {wT:.2f} 1/cm = {wT*meV:.2f} meV")
print(f"wL formula = {wL:.2f} 1/cm = {wL*meV:.2f} meV")
print(f"wT, wL from lattice = {lattice_T:.2f}, {lattice_L:.2f} 1/cm")
print(f"wT^2 = {wT2:.0f} 1/cm^2; wL^2 = {wL2:.0f} 1/cm^2")
print(f"wL^2 + 2 wT^2 from lattice = {lattice_sum:.0f} 1/cm^2")
print(f"3 w0^2 = {3*w0**2:.0f} 1/cm^2")
print(f"static permittivity = {eps_static:.4f}")
print(f"Omega^2/(3 w0^2) = {y:.4f} (long transverse optical wave unstable above 1; acoustic waves earlier)")
print("FINITE k = 2 pi/a (0.31, 0.17, 0.44)")
print(f"sum of six squared frequencies = {finite.sum():.0f} 1/cm^2")
print(f"sum of the upper three = {finite[3:].sum():.0f} 1/cm^2")
print(f"ELECTRONIC POLARIZABILITY, eps_inf = {eps_inf:.0f} (rough)")
print(f"same charge and w0: wT = {np.sqrt(pT2):.1f}, wL = {np.sqrt(pL2):.1f} 1/cm")
print(f"then (wL^2 + 2 wT^2)/(3 w0^2) = {(pL2+2*pT2)/(3*w0**2):.4f}")
print(f"refit to the rigid-ion lines: w0 = {w0_refit:.1f} 1/cm")
print(f"refit charge = {z_refit:.3f} e")
print(f"refit static permittivity = {eps_inf*wL2/wT2:.2f}")
print("OTHER NEGLECTED EFFECTS")
print(f"retardation at ck = 10 wT, rigid ions: wT lowered by {wT-w_retarded:.3f} 1/cm")
print(f"k a at that wavevector = {2*np.pi*ck*100*a:.2e}")
print(f"carrier mass = {carrier_mass} electron masses (rough)")
print(f"1e16 per cm^3: plasma {plasma_low:.1f}, wL shift +{shift_low:.2f} 1/cm")
print(f"1e18 per cm^3: plasma {plasma_high:.1f}, wL shift +{shift_high:.1f} 1/cm")
print(f"rough linear expansion = {expansion:.0e} per K; Grueneisen = {gruneisen}")
print(f"thermal expansion over {span:.0f} K: wT lowered by {shift_thermal:.2f} 1/cm")
print("ALL CHECKS PASSED")
```

Output:

```
LATTICE SUMS (dimensionless, edge = 1)
simple cubic, k = 0.5: direct sum -8.45827, Ewald -8.45827
coupling shares, cubic, k along z (x, y, z): [-0.3333 -0.3333  0.6667]
coupling shares, c/a = 1.2, k along c      : [-0.4228 -0.4228  0.8456]
INPUTS (round, rough regime of InP)
cubic edge a = 0.59 nm; ion charge = 0.8 e
masses = 114.8, 31.0 u; reduced mass = 24.409 u
uncoupled w0 = 320.0 1/cm = 39.67 meV
RIGID IONS
cell density n = 19.476 per nm^3
Omega = 158.52 1/cm; Omega^2 = 25128 1/cm^2
wT formula = 306.63 1/cm = 38.02 meV
wL formula = 345.18 1/cm = 42.80 meV
wT, wL from lattice = 306.63, 345.18 1/cm
wT^2 = 94024 1/cm^2; wL^2 = 119152 1/cm^2
wL^2 + 2 wT^2 from lattice = 307200 1/cm^2
3 w0^2 = 307200 1/cm^2
static permittivity = 1.2673
Omega^2/(3 w0^2) = 0.0818 (long transverse optical wave unstable above 1; acoustic waves earlier)
FINITE k = 2 pi/a (0.31, 0.17, 0.44)
sum of six squared frequencies = 307200 1/cm^2
sum of the upper three = 275755 1/cm^2
ELECTRONIC POLARIZABILITY, eps_inf = 10 (rough)
same charge and w0: wT = 262.5, wL = 330.3 1/cm
then (wL^2 + 2 wT^2)/(3 w0^2) = 0.8037
refit to the rigid-ion lines: w0 = 339.1 1/cm
refit charge = 0.632 e
refit static permittivity = 12.67
OTHER NEGLECTED EFFECTS
retardation at ck = 10 wT, rigid ions: wT lowered by 0.413 1/cm
k a at that wavevector = 1.14e-03
carrier mass = 0.08 electron masses (rough)
1e16 per cm^3: plasma 33.5, wL shift +0.34 1/cm
1e18 per cm^3: plasma 334.8, wL shift +65.7 1/cm
rough linear expansion = 5e-06 per K; Grueneisen = 1.0
thermal expansion over 300 K: wT lowered by 1.38 1/cm
ALL CHECKS PASSED
```
